**Threading density, misfit density and strain relief**

The program tests the rule that plane-averaged strain relief is set by the horizontal run of dislocation lines below the plane, not by the number of threads alone. Here N is the number of threads per area, Λ the misfit line length per interface area, b the Burgers vector length, h the film thickness and α the thread angle from the normal. It sums Volterra edge-dislocation fields for a misfit array and asserts a relief of b/p, with p the line spacing, at two Poisson ratios; it then asserts that three such families give the biaxial relief bΛ/2. It also integrates the distortion of closed three-dimensional loops over planes and asserts agreement with the run rule for straight, bent and inclined threads and for half-loops. The film average bNh tan(α)/4 for inclined threads is asserted against a sum over swept areas. The output shows zero mean relief for straight vertical threads and the same relief for half-loops with straight and wandering bases. For a relief of 0.50 % and b = 0.32 nm, Λ is 3.1 × 10⁵ cm⁻¹, and the run needed per thread falls from 31 µm to 0.31 µm as N rises from 10⁸ to 10¹⁰ cm⁻².

## Program and output

```python
"""Threading density and misfit density: their separate links to strain relief.

Result under test: the plane-averaged in-plane relief at height z is
    R_ij = (1/S) sum b_i (run x zhat)_j   (symmetrized; i, j = x, y only),
where run is the horizontal displacement of each line below z.
For in-plane b normal to the run and evenly spread directions:
    misfit lines       delta = b*Lambda/2,  Lambda = N*run_per_thread
    inclined threads   film average = b*N*h*tan(alpha)/4
b: Burgers vector length; N: threads per area; Lambda: misfit line length
per interface area; h: film thickness; alpha: thread angle from the normal.
"""
import numpy as np

# ---------- 1. misfit array: sum of Volterra edge-dislocation fields ----------


def edge_displacement(x, y, poisson):
    """In-plane displacement along b for b = 1, line along the third axis."""
    return (np.arctan2(y, x)
            + x * y / (2 * (1 - poisson) * (x**2 + y**2))) / (2 * np.pi)


def array_strain(height, poisson, half_count=20000):
    """Strain along b at one point, array spacing 1, by central difference."""
    positions = np.arange(-half_count, half_count + 1)
    step = 1e-3
    x = 0.3 - positions
    difference = (edge_displacement(x + step, height, poisson)
                  - edge_displacement(x - step, height, poisson))
    return difference.sum() / (2 * step)


array_jumps = []
for poisson in (0.20, 0.35):
    jump = abs(array_strain(3.0, poisson) - array_strain(-3.0, poisson))
    array_jumps.append(jump)
    # the finite array leaves a tail of order height/half_count
    assert abs(jump - 1.0) < 2e-3

# ---------- 2. closed loops in three dimensions ----------
# A distortion row with unit circulation about the line is given by the
# Biot-Savart integral. Adding a compatible gradient leaves the plane mean of
# its horizontal components unchanged.
cell = 0.2
outer_radius = 80.0
axis = np.arange(-outer_radius + cell / 2, outer_radius, cell)
grid_x, grid_y = np.meshgrid(axis, axis, indexing="ij")
radius_squared = grid_x**2 + grid_y**2
outer_disc = radius_squared < outer_radius**2
inner_disc = radius_squared < (outer_radius / 2)**2


def plane_integral(vertices, height):
    """Integral of the horizontal distortion over the plane at this height."""
    vertices = np.array(vertices, dtype=float)
    field_x = np.zeros_like(grid_x)
    field_y = np.zeros_like(grid_x)
    for start, end in zip(vertices, np.roll(vertices, -1, axis=0)):
        ax, ay, az = grid_x - start[0], grid_y - start[1], height - start[2]
        bx, by, bz = grid_x - end[0], grid_y - end[1], height - end[2]
        length_a = np.sqrt(ax**2 + ay**2 + az**2)
        length_b = np.sqrt(bx**2 + by**2 + bz**2)
        product = length_a * length_b
        dot = ax * bx + ay * by + az * bz
        factor = (length_a + length_b) / (4 * np.pi * product * (product + dot))
        field_x += factor * (ay * bz - az * by)
        field_y += factor * (az * bx - ax * bz)
    results = []
    for field in (field_x, field_y):
        outer = field[outer_disc].sum() * cell**2
        inner = field[inner_disc].sum() * cell**2
        results.append(2 * outer - inner)  # removes the 1/radius tail
    return np.array(results)


def relief_over_substrate(vertices, height):
    return plane_integral(vertices, height) - plane_integral(vertices, -2.0)


def run_cross_normal(run_x, run_y):
    return np.array([run_y, -run_x])


return_thread = [(-2, 0, 4), (-2, 0, -4)]
straight = [(2, 0, -4), (2, 0, 4)] + return_thread
bent = [(2, 0, -4), (2, 0, 0), (3.2, 1, 0), (3.2, 1, 4)] + return_thread
inclined = [(2, 0, -4), (2, 0, 0), (5.2, 0, 4)] + return_thread
half_loop = [(2, 0, 4), (-2, 0, 4), (-2, 0, 0), (2, 0, 0)]
wandering = [(2, 0, 4), (-2, 0, 4), (-2, 0, 0), (0, 1, 0), (2, 0, 0)]

loop_cases = [
    ("straight vertical threads, z=2", straight, 2.0, (0.0, 0.0)),
    ("thread bent at interface, z=2", bent, 2.0, (1.2, 1.0)),
    ("inclined thread, z=1", inclined, 1.0, (0.8, 0.0)),
    ("inclined thread, z=2", inclined, 2.0, (1.6, 0.0)),
    ("half-loop, straight base, z=2", half_loop, 2.0, (4.0, 0.0)),
    ("half-loop, wandering base, z=2", wandering, 2.0, (4.0, 0.0)),
]
loop_results = []
for label, vertices, height, run in loop_cases:
    measured = relief_over_substrate(vertices, height)
    predicted = run_cross_normal(*run)
    loop_results.append((label, measured, predicted))
    # finite disc: the remaining tail falls as 1/radius^3
    assert np.max(np.abs(measured - predicted)) < 0.03, (label, measured)

# ---------- 3. worked example, lengths in cm ----------
nm = 1e-7
um = 1e-4
burgers = 0.32 * nm
thickness = 1.0 * um
relief = 0.005
angle = np.deg2rad(15.0)
thread_densities = np.array([1e8, 1e9, 1e10])

misfit_density = 2 * relief / burgers
family_spacing = 3 / misfit_density

# Rebuild the biaxial relief from three arrays, using the summed elastic field.
directions = np.deg2rad([0.0, 60.0, 120.0])
network_relief = np.zeros((2, 2))
for direction in directions:
    normal = np.array([np.cos(direction), np.sin(direction)])
    network_relief += (array_jumps[0] * burgers / family_spacing
                       * np.outer(normal, normal))
assert np.allclose(network_relief, relief * np.eye(2), atol=2e-3 * relief)

runs = misfit_density / thread_densities


def swept_area_average(density):
    """Swept areas between tilted and vertical lines, averaged over the film.

    Only the in-plane block of the returned tensor is the strain relief.
    """
    total = np.zeros((3, 3))
    vertical = np.array([0.0, 0.0, thickness])
    for direction in np.deg2rad([0.0, 120.0, 240.0]):
        tilt = np.array([np.cos(direction), np.sin(direction), 0.0])
        line = vertical + thickness * np.tan(angle) * tilt
        area = 0.5 * np.cross(line, vertical)
        burgers_vector = burgers * np.array([tilt[1], -tilt[0], 0.0])
        total += density / 3 * np.outer(burgers_vector, area) / thickness
    return (total + total.T) / 2


inclined_average = burgers * thread_densities * thickness * np.tan(angle) / 4
for density, average in zip(thread_densities, inclined_average):
    expected = np.diag([average, average, 0.0])
    assert np.allclose(swept_area_average(density), expected,
                       rtol=1e-10, atol=1e-15)

# ---------- printed results ----------
print("TESTS")
for poisson, jump in zip((0.20, 0.35), array_jumps):
    print(f"array relief / (b/p), Poisson ratio {poisson:.2f}: {jump:.4f}")
print("loop tests: plane integral per unit b, (x, y), model length units")
for label, measured, predicted in loop_results:
    m = np.round(measured, 3) + 0.0
    q = predicted + 0.0
    print(f"{label}: field ({m[0]:.3f}, {m[1]:.3f}),"
          f" rule ({q[0]:.3f}, {q[1]:.3f})")
print("INPUTS")
print(f"Burgers vector length: {burgers / nm:.2f} nm")
print(f"film thickness: {thickness / um:.1f} um")
print(f"biaxial strain relief: {100 * relief:.2f} %")
print(f"thread inclination: {np.rad2deg(angle):.0f} degrees")
print("MISFIT NETWORK")
print(f"misfit line length per area: {misfit_density:.4g} cm^-1")
print(f"spacing within each of three families: {family_spacing / nm:.1f} nm")
print("THREADS")
for density, run, average in zip(thread_densities, runs, inclined_average):
    print(f"N = {density:.0e} cm^-2:")
    print(f"  interface run per thread for the relief: {run / um:.4g} um")
    print(f"  half-loop misfit length: {2 * run / um:.4g} um")
    print(f"  vertical thread length per area: {density * thickness:.3g} cm^-1")
    print(f"  inclined threads, film-average relief: {100 * average:.3g} %")
    print(f"  inclined threads, relief at film top: {200 * average:.3g} %")
print("MISTAKEN ESTIMATES")
print(f"1/spacing^2 read as thread density: {1 / family_spacing**2:.3g} cm^-2")
wrong_relief = burgers * np.sqrt(thread_densities[1]) / 2
print(f"sqrt(N) read as misfit density, N = {thread_densities[1]:.0e} cm^-2:"
      f" relief {100 * wrong_relief:.3g} %")
print("checks complete")
```

Output:

```
TESTS
array relief / (b/p), Poisson ratio 0.20: 0.9998
array relief / (b/p), Poisson ratio 0.35: 0.9998
loop tests: plane integral per unit b, (x, y), model length units
straight vertical threads, z=2: field (0.000, 0.000), rule (0.000, 0.000)
thread bent at interface, z=2: field (1.000, -1.200), rule (1.000, -1.200)
inclined thread, z=1: field (0.000, -0.801), rule (0.000, -0.800)
inclined thread, z=2: field (0.000, -1.601), rule (0.000, -1.600)
half-loop, straight base, z=2: field (0.000, -4.001), rule (0.000, -4.000)
half-loop, wandering base, z=2: field (0.000, -4.001), rule (0.000, -4.000)
INPUTS
Burgers vector length: 0.32 nm
film thickness: 1.0 um
biaxial strain relief: 0.50 %
thread inclination: 15 degrees
MISFIT NETWORK
misfit line length per area: 3.125e+05 cm^-1
spacing within each of three families: 96.0 nm
THREADS
N = 1e+08 cm^-2:
  interface run per thread for the relief: 31.25 um
  half-loop misfit length: 62.5 um
  vertical thread length per area: 1e+04 cm^-1
  inclined threads, film-average relief: 0.00214 %
  inclined threads, relief at film top: 0.00429 %
N = 1e+09 cm^-2:
  interface run per thread for the relief: 3.125 um
  half-loop misfit length: 6.25 um
  vertical thread length per area: 1e+05 cm^-1
  inclined threads, film-average relief: 0.0214 %
  inclined threads, relief at film top: 0.0429 %
N = 1e+10 cm^-2:
  interface run per thread for the relief: 0.3125 um
  half-loop misfit length: 0.625 um
  vertical thread length per area: 1e+06 cm^-1
  inclined threads, film-average relief: 0.214 %
  inclined threads, relief at film top: 0.429 %
MISTAKEN ESTIMATES
1/spacing^2 read as thread density: 1.09e+10 cm^-2
sqrt(N) read as misfit density, N = 1e+09 cm^-2: relief 0.0506 %
checks complete
```
